# Mean-Field Threshold for the Spin Moment of O₂ near a Metal: a program that tests the result

```python
# Result under test: two degenerate half-filled pi-star orbitals on a wide-band
# metal have a mean-field spin moment if and only if U + J > pi*Gamma.
# U: repulsion within an orbital; U - 2J: between orbitals; J: exchange;
# Gamma: half-width at half maximum of the level; gap = U + J;
# m: moment per orbital (0..1), so the molecule carries 2m Bohr magnetons.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import expit
from pyscf import gto, dft, ao2mo

pi = np.pi
rng = np.random.default_rng(7)
identity4 = np.eye(4)


def coulomb_tensor(U, J):
    """Spin-orbital integrals (ab|cd); order x-up, x-down, y-up, y-down."""
    eri = np.zeros((2, 2, 2, 2))
    for i in range(2):
        k = 1 - i
        eri[i, i, i, i] = U
        eri[i, i, k, k] = U - 2 * J
        eri[i, k, i, k] = eri[i, k, k, i] = J
    spin = np.eye(2)
    return np.einsum('ijkl,st,uv->isjtkulv', eri, spin, spin).reshape(4, 4, 4, 4)


def field_map(U, J):
    """Direct minus exchange field as a linear map on density matrices."""
    W = coulomb_tensor(U, J)
    return np.einsum('abcd->abdc', W) - np.einsum('adcb->abdc', W)


def annihilators(count):
    lower, sign = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.])
    result = []
    for k in range(count):
        op = np.eye(1)
        for j in range(count):
            op = np.kron(op, sign if j < k else lower if j == k else np.eye(2))
        result.append(op)
    return result


def interaction(c, W):
    H = np.zeros_like(c[0])
    for a, b, p, q in np.argwhere(np.abs(W) > 0):
        H += 0.5 * W[a, b, p, q] * (c[a].T @ c[p].T @ c[q] @ c[b])
    return H


def occupation(h, gamma):
    e, v = np.linalg.eigh(h)
    return (v * (0.5 - np.arctan(e / gamma) / pi)) @ v.conj().T


def random_hermitian():
    a = rng.normal(size=(4, 4)) + 1j * rng.normal(size=(4, 4))
    return (a + a.conj().T) / 2


def hartree_fock(L, centre, gamma, start, steps=6000, mixing=0.15):
    """centre: level position relative to the half-filling symmetric point."""
    rho = start.astype(complex)
    Lmat = L.reshape(16, 16)
    for _ in range(steps):
        h = centre * identity4 + (Lmat @ (rho - identity4 / 2).ravel()).reshape(4, 4)
        change = occupation(h, gamma) - rho
        rho = rho + mixing * change
        if np.max(np.abs(change)) < 1e-12:
            break
    return rho


def spin_moment(rho):
    pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
             np.diag([1, -1])]
    return np.linalg.norm([np.trace(rho @ np.kron(np.eye(2), s)).real for s in pauli])


def moment(gap, gamma):
    if gap <= pi * gamma:
        return 0.0
    return brentq(lambda m: 2 / pi * np.arctan(gap * m / (2 * gamma)) - m, 1e-4, 1)


def energy_gain(gap, gamma, m):
    return gap * m**2 / 2 - 2 * gamma / pi * np.log1p((gap * m / (2 * gamma))**2)


def level_and_band(level, gamma, D, cells=800, kT=0.02):
    """Diagonalize a level coupled to a discretized flat band from -D to D."""
    umax = np.arcsinh(D)
    edges = np.sinh(np.linspace(-umax, umax, cells + 1))
    H = np.diag(np.r_[level, (edges[1:] + edges[:-1]) / 2])
    H[0, 1:] = H[1:, 0] = np.sqrt(gamma * np.diff(edges) / pi)
    e, v = np.linalg.eigh(H)
    return np.sum(v[0]**2 * expit(-e / kT)), -kT * np.sum(np.logaddexp(0, -e / kT))


def response_finite_band(gamma, D):
    def integrand(w):
        return 1 / (w + 2 * gamma / pi * np.arctan2(D, w))**2
    return (quad(integrand, 0, D)[0] + quad(integrand, D, np.inf)[0]) / pi


def response_thermal(gamma, kT):
    def integrand(x):
        return gamma / pi / ((x * kT)**2 + gamma**2) / (2 * np.cosh(x / 2)**2)
    return quad(integrand, 0, 40)[0]


# Interaction: Wick factorization, mean-field channels and isolated charge gap.
U, J = 1.0, 0.1
gap = U + J
W, L = coulomb_tensor(U, J), field_map(U, J)
c4 = annihilators(4)
Hint = interaction(c4, W)
K = random_hermitian()
state = expm(-sum(K[a, b] * c4[a].T @ c4[b] for a in range(4) for b in range(4)))
state /= np.trace(state)
rho = np.array([[np.trace(state @ c4[a].T @ c4[b]) for a in range(4)]
                for b in range(4)])
wick = 0.5 * np.einsum('ba,abdc,dc->', rho, L, rho)
assert abs(np.trace(state @ Hint) - wick) < 1e-10
channels = np.linalg.eigvalsh(L.reshape(16, 16))
expected = np.sort([3*U - 5*J] + [-(U + J)]*3 + [-(U - 5*J)]*2
                   + [-(U - 3*J)]*4 + [-(U - J)]*6)
assert np.allclose(channels, expected, atol=1e-10)
number = np.rint(np.diag(sum(c.T @ c for c in c4))).astype(int)
lowest = [np.linalg.eigvalsh(Hint[np.ix_(number == n, number == n)])[0]
          for n in range(5)]
assert abs(lowest[3] + lowest[1] - 2 * lowest[2] - gap) < 1e-10

# Matrix inequality behind uniqueness of the nonmagnetic solution.
for _ in range(200):
    h1, h2 = random_hermitian(), random_hermitian()
    dr = occupation(h1, 0.6) - occupation(h2, 0.6)
    left = -np.trace(dr @ (h1 - h2)).real
    assert left >= pi * 0.6 * np.trace(dr @ dr).real - 1e-10

# Unrestricted self-consistency on both sides of the threshold.
for _ in range(3):
    start = occupation(random_hermitian(), 0.3)
    for centre in (0.0, -0.5):
        r = hartree_fock(L, centre, 1.1 * gap / pi, start)
        assert np.linalg.norm(r - np.trace(r) / 4 * identity4) < 1e-7
    weak = 0.9 * gap / pi
    r = hartree_fock(L, 0.0, weak, start)
    assert abs(spin_moment(r) - 2 * moment(gap, weak)) < 1e-6

# Moment, inverse form and near-threshold law.
m = moment(gap, 0.2)
shift = gap * m / 2
lorentz = quad(lambda w: 0.2 / pi / (w**2 + 0.2**2), -shift, shift)[0]
assert abs(lorentz - m) < 1e-9
assert abs(gap * m / (2 * np.tan(pi * m / 2)) - 0.2) < 1e-9
ratio = 1.001
near = moment(ratio * pi, 1.0)
assert abs(near**2 / (12 * (ratio - 1) / (pi**2 * ratio**3)) - 1) < 0.01

# Occupation, energy and finite-band response from explicit diagonalization.
x = 1.5
n_low, omega_low = level_and_band(-x, 1.0, 500)
n_high, omega_high = level_and_band(x, 1.0, 500)
_, omega_zero = level_and_band(0.0, 1.0, 500)
m_test = 2 / pi * np.arctan(x)
gap_test = 2 * x / m_test
assert abs(n_low - n_high - m_test) < 0.005
gain_direct = -2 * (omega_low + omega_high - 2 * omega_zero) - gap_test * m_test**2 / 2
assert abs(gain_direct - energy_gain(gap_test, 1.0, m_test)) < 0.008
slope = (level_and_band(-0.05, 1.0, 10)[0] - level_and_band(0.05, 1.0, 10)[0]) / 0.1
assert abs(slope / response_finite_band(1.0, 10) - 1) < 0.006

# Exchange coupling used for the Kondo estimate: spin one plus two band sites.
c8 = annihilators(8)
V = 0.01
H = interaction(c8[:4], W)
for k in range(4):
    H -= (3*U - 5*J) / 2 * c8[k].T @ c8[k]
    H += V * (c8[k].T @ c8[k + 4] + c8[k + 4].T @ c8[k])
n8 = np.array([np.diag(c.T @ c) for c in c8])
four = np.isclose(n8.sum(axis=0), 4)
all_up = np.isclose(n8[::2].sum(axis=0), 4) & four
ground = np.linalg.eigvalsh(H[np.ix_(four, four)])[0]
polarized = H[np.ix_(all_up, all_up)][0, 0]
assert abs((polarized - ground) / (12 * V**2 / gap) - 1) < 0.02

# Molecular parameters from three total energies and pi-star integrals.
hartree = const.value('Hartree energy in eV')
bond = 0.121  # nm


def oxygen(charge, spin, pi_x, pi_y):
    mol = gto.M(atom=[['O', (0, 0, -5 * bond)], ['O', (0, 0, 5 * bond)]],
                basis='aug-cc-pvdz', charge=charge, spin=spin,
                symmetry='D2h', verbose=0)
    mf = dft.UKS(mol)
    mf.xc = 'pbe0'
    mf.grids.level = 2
    mf.irrep_nelec = {'B2g': pi_x, 'B3g': pi_y}
    mf.kernel()
    assert mf.converged
    return mol, mf


mol, neutral = oxygen(0, 2, (1, 0), (1, 0))
_, cation = oxygen(1, 1, (1, 0), (0, 0))
_, anion = oxygen(-1, 1, (1, 1), (1, 0))
ionization = (cation.e_tot - neutral.e_tot) * hartree
affinity = (neutral.e_tot - anion.e_tot) * hartree
gas_gap = ionization - affinity
occupied = np.where(neutral.mo_occ[0] > 0)[0]
energies = np.asarray(neutral.mo_energy[0])
top = occupied[np.argsort(energies[occupied])][-2:]
assert abs(energies[top[0]] - energies[top[1]]) < 1e-4
orbitals = np.asarray(neutral.mo_coeff[0])[:, top]
eri = ao2mo.kernel(mol, orbitals, compact=False).reshape(2, 2, 2, 2) * hartree
U_bare, Up_bare, J_ex = eri[0, 0, 0, 0], eri[0, 0, 1, 1], eri[0, 1, 0, 1]
assert abs(U_bare - Up_bare - 2 * J_ex) < 0.01

# Example near the metal; energies in eV and lengths in nm.
height, gamma_ex, work_function, band, temp = 0.20, 1.0, 4.3, 11.0, 300.0
coulomb = const.e / (4 * pi * const.epsilon_0) * 1e9
image = coulomb / (2 * height)
gap_ex = gas_gap - image
U_ex = gap_ex - J_ex
assert U_ex > J_ex > 0
gamma_c = gap_ex / pi
m_ex = moment(gap_ex, gamma_ex)
gain = energy_gain(gap_ex, gamma_ex, m_ex)
assert m_ex > 0 and gain > 0

# Neglected effects: level offset and charge transfer.
L_ex = field_map(U_ex, J_ex)
offset = work_function - (ionization + affinity) / 2
stiffness = 3 * U_ex - 5 * J_ex


def offset_level(g):
    bound = abs(offset) + stiffness
    return brentq(lambda h: h - offset + stiffness * np.arctan(h / g) / pi,
                  -bound, bound)


def offset_condition(g):
    return gap_ex * g / pi / (offset_level(g)**2 + g**2) - 1


gamma_offset = brentq(offset_condition, 0.2 * gamma_c, gamma_c)
magnetic_start = np.diag([0.9, 0.1, 0.9, 0.1])
below = hartree_fock(L_ex, offset, 0.95 * gamma_offset, magnetic_start)
above = hartree_fock(L_ex, offset, 1.05 * gamma_offset, magnetic_start)
assert spin_moment(below) > 0.1 and spin_moment(above) < 1e-3
rho_offset = hartree_fock(L_ex, offset, gamma_ex, magnetic_start)

# Neglected effects: finite band, temperature and unequal widths.
gamma_band = brentq(lambda g: gap_ex * response_finite_band(g, band) - 1,
                    0.9 * gamma_c, 3 * gamma_c)
kT = const.k * temp / const.e
gamma_warm = brentq(lambda g: gap_ex * response_thermal(g, kT) - 1,
                    0.5 * gamma_c, 1.01 * gamma_c)
widths = np.array([1.5, 0.5])
coupling = np.array([[U_ex, J_ex], [J_ex, U_ex]])
gamma_tilt = np.linalg.eigvalsh(coupling / np.sqrt(np.outer(widths, widths)))[-1] / pi
for factor in (0.97, 1.03):
    pair = np.array([0.5, 0.5])
    for _ in range(3000):
        pair = 2 / pi * np.arctan(coupling @ pair / (2 * factor * gamma_tilt * widths))
    assert (pair.sum() > 0.05) == (factor < 1)

# Neglected effects: image-charge spread and Kondo screening.
sites = height + np.array([-bond / 2, bond / 2])
image_spread = coulomb * np.mean(1 / (sites[:, None] + sites[None, :]))


def kondo_temperature(g):
    return gap_ex / 2 * np.exp(-pi * gap_ex / (4 * g)) * const.e / const.k


print(f"O2 bond length (input): {bond:.3f} nm")
print(f"PBE0/aug-cc-pVDZ vertical ionization energy: {ionization:.2f} eV")
print(f"PBE0/aug-cc-pVDZ vertical electron affinity: {affinity:.2f} eV")
print(f"gas-phase charge gap: {gas_gap:.2f} eV")
print(f"bare pi-star integrals U, U', J: {U_bare:.2f}, {Up_bare:.2f}, {J_ex:.3f} eV")
print(f"height above image plane (input): {height:.2f} nm")
print(f"image reduction of the gap: {image:.2f} eV")
print(f"screened U: {U_ex:.2f} eV")
print(f"screened U + J: {gap_ex:.2f} eV = {gap_ex * const.e:.3e} J")
print(f"critical half-width Gamma_c: {gamma_c:.3f} eV")
print(f"example half-width Gamma (rough input): {gamma_ex:.2f} eV")
print(f"pi*Gamma in the example: {pi * gamma_ex:.3f} eV")
for g in (0.5, 1.0, 2.0, 4.0):
    print(f"moment at Gamma = {g:.1f} eV: {2 * moment(gap_ex, g):.3f} Bohr magnetons")
print(f"exchange splitting at example Gamma: {gap_ex * m_ex:.2f} eV")
print(f"magnetic energy gain at example Gamma: {gain:.3f} eV")
print(f"work function (rough input): {work_function:.1f} eV")
print(f"level centre relative to Fermi level: {offset:.2f} eV")
print(f"charge stiffness 3U - 5J: {stiffness:.2f} eV")
print(f"pi-star electrons with offset: {np.trace(rho_offset).real:.3f}")
print(f"moment with offset: {spin_moment(rho_offset):.3f} Bohr magnetons")
print(f"critical Gamma with offset: {gamma_offset:.3f} eV")
print(f"band half-width (rough input): {band:.1f} eV")
print(f"critical Gamma with finite band: {gamma_band:.3f} eV")
print(f"temperature (input): {temp:.0f} K")
print(f"thermal change of critical Gamma: {100 * (gamma_warm / gamma_c - 1):.4f} %")
print(f"unequal widths / mean width (input): {widths[0]:.1f}, {widths[1]:.1f}")
print(f"critical mean Gamma for unequal widths: {gamma_tilt:.3f} eV")
print(f"image reduction with charge on two atoms: {image_spread:.2f} eV")
print(f"critical Gamma with charge on two atoms: {(gas_gap - image_spread) / pi:.3f} eV")
for g in (0.5, 1.0, 2.0):
    print(f"Kondo scale without singlets, unreliable even in order, Gamma = {g:.1f} eV: {kondo_temperature(g):.1e} K")
print("done: every assertion held")
```

Running it gives:

```
O2 bond length (input): 0.121 nm
PBE0/aug-cc-pVDZ vertical ionization energy: 13.05 eV
PBE0/aug-cc-pVDZ vertical electron affinity: -0.10 eV
gas-phase charge gap: 13.15 eV
bare pi-star integrals U, U', J: 16.77, 15.48, 0.641 eV
height above image plane (input): 0.20 nm
image reduction of the gap: 3.60 eV
screened U: 8.91 eV
screened U + J: 9.55 eV = 1.530e-18 J
critical half-width Gamma_c: 3.040 eV
example half-width Gamma (rough input): 1.00 eV
pi*Gamma in the example: 3.142 eV
moment at Gamma = 0.5 eV: 1.857 Bohr magnetons
moment at Gamma = 1.0 eV: 1.691 Bohr magnetons
moment at Gamma = 2.0 eV: 1.247 Bohr magnetons
moment at Gamma = 4.0 eV: 0.000 Bohr magnetons
exchange splitting at example Gamma: 8.07 eV
magnetic energy gain at example Gamma: 1.598 eV
work function (rough input): 4.3 eV
level centre relative to Fermi level: -2.17 eV
charge stiffness 3U - 5J: 23.52 eV
pi-star electrons with offset: 2.126
moment with offset: 1.638 Bohr magnetons
critical Gamma with offset: 2.910 eV
band half-width (rough input): 11.0 eV
critical Gamma with finite band: 3.570 eV
temperature (input): 300 K
thermal change of critical Gamma: -0.0238 %
unequal widths / mean width (input): 1.5, 0.5
critical mean Gamma for unequal widths: 5.686 eV
image reduction with charge on two atoms: 3.78 eV
critical Gamma with charge on two atoms: 2.982 eV
Kondo scale without singlets, unreliable even in order, Gamma = 0.5 eV: 1.7e-02 K
Kondo scale without singlets, unreliable even in order, Gamma = 1.0 eV: 3.1e+01 K
Kondo scale without singlets, unreliable even in order, Gamma = 2.0 eV: 1.3e+03 K
done: every assertion held
```
